# The CIS(D) Correction and Its Use in Double-Hybrid Excitation Energies: test program

```python
"""CIS(D)-type correction for double-hybrid TDA excitation energies.
Tests: the orbital formulas for the direct (u^2) and indirect (b.v) terms against
their definitions in an explicit determinant space; O(lambda^3) agreement with exact
diagonalisation of H0+lambda*W; size intensivity; cross-checks with PySCF FCI/MP2/TDA.
Example: water, 6-31G*, CIS(D) and TDA-B2PLYP. Hartree atomic units."""
import numpy as np
from itertools import combinations
from scipy import sparse
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, tdscf, mp, fci
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
R, ANG, AX, AC = 1.81, 104.5, 0.53, 0.27
XC = '0.53*HF + 0.47*B88, 0.73*LYP'
hx, hz = R*np.sin(np.radians(ANG/2)), R*np.cos(np.radians(ANG/2))
WATER = [('O', (0, 0, 0)), ('H', (hx, 0, hz)), ('H', (-hx, 0, hz))]

def run(atoms, basis, ks):
    """SCF plus MO integrals (spatial) and antisymmetrised spin-orbital blocks."""
    mol = gto.M(atom=atoms, basis=basis, unit='Bohr', verbose=0)
    mf = dft.RKS(mol) if ks else scf.RHF(mol)
    if ks:
        mf.xc = XC
        mf.grids.level = 2
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-7
    mf.kernel()
    assert mf.converged
    C, no = mf.mo_coeff, mol.nelectron//2
    n = C.shape[1]
    eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), C, C, C, C, optimize=True)
    sp, s = np.arange(2*n)//2, np.arange(2*n) % 2
    same = (s[:, None] == s[None, :])*1.0
    g = (eri[np.ix_(sp, sp, sp, sp)]*same[:, :, None, None]*same[None, None]).transpose(0, 2, 1, 3)
    g = g - g.transpose(0, 1, 3, 2)
    o, v = slice(0, 2*no), slice(2*no, None)
    h = C.T @ mf.get_hcore() @ C
    mean = 2*np.einsum('pqkk->pq', eri[:, :, :no, :no]) - np.einsum('pkkq->pq', eri[:, :no, :no, :])
    return dict(mf=mf, no=no, n=n, eps=mf.mo_energy, es=mf.mo_energy[sp], eri=eri, h=h, mean=mean,
                oovv=g[o, o, v, v].copy(), vvvo=g[v, v, v, o].copy(), ovoo=g[o, v, o, o].copy())

def cis_matrix(S, lam=1.0, triplet=False):
    no, e, eri = S['no'], S['eps'], S['eri']
    K = -eri[:no, :no, no:, no:].transpose(0, 2, 1, 3)
    if not triplet:
        K = K + 2*eri[:no, no:, :no, no:]
    d = (e[None, no:] - e[:no, None]).ravel()
    return np.diag(d) + lam*K.reshape(d.size, d.size)

def response_matrix(S, triplet=False):
    td = tdscf.TDA(S['mf'])
    td.singlet = not triplet
    vind = td.gen_vind(S['mf'])[0]
    A = np.asarray(vind(np.eye(S['no']*(S['n'] - S['no']))))
    assert abs(A - A.T).max() < 1e-6
    return 0.5*(A + A.T)

def spin_vector(S, x, triplet=False):
    x = x.reshape(S['no'], -1)/np.sqrt(2)
    b = np.zeros((2*x.shape[0], 2*x.shape[1]))
    b[0::2, 0::2], b[1::2, 1::2] = x, (-x if triplet else x)
    return b

def correction(S, b, w, lam=1.0):
    """Derived orbital formulas."""
    eo, ev = S['es'][:2*S['no']], S['es'][2*S['no']:]
    D = ev[None, None, :, None] + ev[None, None, None, :] - eo[:, None, None, None] - eo[None, :, None, None]
    g = lam*S['oovv']
    t = -g/D
    x = lam*np.einsum('abcj,ic->ijab', S['vvvo'], b, optimize=True)
    y = lam*np.einsum('kaij,kb->ijab', S['ovoo'], b, optimize=True)
    u = x - x.transpose(1, 0, 2, 3) + y - y.transpose(0, 1, 3, 2)
    Rv = -0.5*np.einsum('jkbc,jkac->ab', g, t, optimize=True)
    Ro = -0.5*np.einsum('jkbc,ikbc->ij', g, t, optimize=True)
    z = np.einsum('jkbc,jb->kc', g, b)
    parts = (np.sum(b*(b @ Rv.T)), np.sum(b*(Ro @ b)), np.sum(b*np.einsum('ikac,kc->ia', t, z)))
    return dict(u=u, dir=-0.25*np.sum(u*u/(D - w)), parts=parts, ind=sum(parts),
                e2=0.25*np.sum(g*t), dmin=D.min() - w)

# ---------- determinant space: 7 spatial orbitals, 5 alpha + 5 beta electrons ----------
N, NO = 7, 5
dets = [sum(1 << 2*p for p in ca) + sum(1 << (2*q+1) for q in cb)
        for ca in combinations(range(N), NO) for cb in combinations(range(N), NO)]
idx = {d: k for k, d in enumerate(dets)}
ND, REF = len(dets), (1 << 2*NO) - 1
i0 = idx[REF]
level = np.array([bin(d >> 2*NO).count('1') for d in dets])

def act(det, ops):
    """Apply (orbital, create?) operators in the order listed."""
    sign = 1
    for p, create in ops:
        if bool(det >> p & 1) == create:
            return 0, None
        sign *= (-1)**bin(det & ((1 << p) - 1)).count('1')
        det ^= 1 << p
    return sign, det

Eop = []
for p in range(N):
    for q in range(N):
        r, c, val = [], [], []
        for k, d in enumerate(dets):
            for sg in (0, 1):
                s, d2 = act(d, [(2*q+sg, False), (2*p+sg, True)])
                if s:
                    r.append(idx[d2]); c.append(k); val.append(float(s))
        Eop.append(sparse.csr_matrix((val, (r, c)), shape=(ND, ND)))
Eflat = sparse.vstack([E.reshape(1, ND*ND) for E in Eop]).T.tocsr()
one_body = lambda h: (Eflat @ h.ravel()).reshape(ND, ND)

def det_operators(S):
    g = S['eri'].reshape(N*N, N*N)
    V = -0.5*one_body(np.einsum('pqqs->ps', S['eri']))
    for P in range(N*N):
        V += 0.5*(Eop[P] @ one_body(g[P]))
    W = V - one_body(S['mean'])          # normal ordering: remove mean field ...
    W -= W[i0, i0]*np.eye(ND)            # ... and constant
    h0 = np.array([sum(S['es'][p] for p in range(2*N) if d >> p & 1) for d in dets])
    return V, W, h0 - h0[i0]

def det_state(b):
    phi = np.zeros(ND)
    for i, a in zip(*np.nonzero(b)):
        s, d = act(REF, [(int(i), False), (int(a) + 2*NO, True)])
        phi[idx[d]] += s*b[i, a]
    return phi

def det_correction(W, h0, b, w, u):
    """Definitions: direct from <D|W|phi>, indirect from <phi|W T2|phi> - E2."""
    phi = det_state(b)
    Wphi, T2phi, uerr, m = W @ phi, np.zeros(ND), 0.0, level == 2
    for i, j in combinations(range(2*NO), 2):
        for a, c in combinations(range(2*NO, 2*N), 2):
            ops = [(i, False), (j, False), (c, True), (a, True)]
            s, d = act(REF, ops)
            if d not in idx:
                continue
            amp = -s*W[idx[d], i0]/h0[idx[d]]
            uerr = max(uerr, abs(s*Wphi[idx[d]] - u[i, j, a-2*NO, c-2*NO]))
            for k in np.nonzero(phi)[0]:
                s2, d2 = act(dets[k], ops)
                if s2:
                    T2phi[idx[d2]] += s2*amp*phi[k]
    e2 = -np.sum(W[m, i0]**2/h0[m])
    return uerr, -np.sum(Wphi[m]**2/(h0[m] - w)), Wphi @ T2phi - e2, e2

print(f"inputs: R(OH) = {R} bohr, angle = {ANG} deg, a_x = {AX}, a_c = {AC}, 1 Eh = {EV:.6f} eV")
print(f"TESTS: water STO-3G, {ND} determinants")
rng = np.random.default_rng(1)
for ks, name in ((False, 'HF'), (True, 'KS')):
    S = run(WATER, 'sto-3g', ks)
    V, W, h0 = det_operators(S)
    efci = np.linalg.eigvalsh(one_body(S['h']) + V)[0] + S['mf'].mol.energy_nuc()
    if not ks:
        SHF, eref = S, efci
        assert abs(efci - fci.FCI(S['mf']).kernel()[0]) < 1e-7
        assert abs(cis_matrix(S) - response_matrix(S)).max() < 1e-6
        assert abs(cis_matrix(S, 1, True) - response_matrix(S, True)).max() < 1e-6
        print(f"determinant FCI energy = {efci:.8f} Eh (agrees with PySCF)")
    assert abs(efci - eref) < 1e-8       # FCI is invariant to the orbital choice
    cases = []
    for trip in (False, True):
        w, X = np.linalg.eigh(response_matrix(S, trip))
        cases.append(('T1' if trip else 'S3', spin_vector(S, X[:, 0 if trip else 2], trip), w[0 if trip else 2]))
    br = rng.normal(size=(10, 4))*((np.arange(10)[:, None] + np.arange(4)[None]) % 2 == 0)
    cases.append(('random', br/np.linalg.norm(br), 0.3))
    for lab, b, w in cases:
        c = correction(S, b, w)
        uerr, dd, di, e2 = det_correction(W, h0, b, w, c['u'])
        assert uerr < 1e-10 and abs(dd - c['dir']) < 1e-10
        assert abs(di - c['ind']) < 1e-10 and abs(e2 - c['e2']) < 1e-10
        print(f"{name} {lab}: dir {c['dir']:.8f} (det {dd:.8f}), ind {c['ind']:.8f} (det {di:.8f}) Eh")
    res = {}
    for lam in (0.01, 0.005):            # exact spectrum of H0 + lambda W
        E, U = np.linalg.eigh(np.diag(h0) + lam*W)
        w, X = np.linalg.eigh(cis_matrix(S, lam))
        for k in range(3):
            b = spin_vector(S, X[:, k])
            c = correction(S, b, w[k], lam)
            gap = E[np.argmax(abs(U.T @ det_state(b)))] - E[0] - w[k]
            res[lam, k] = (gap - c['dir'] - c['ind'], gap - c['dir'], abs(c['dir']) + abs(c['ind']))
    for k in range(3):
        slope = np.log2(abs(res[0.01, k][0]/res[0.005, k][0]))
        slope2 = np.log2(abs(res[0.01, k][1]/res[0.005, k][1]))
        assert slope > 2.7 and abs(slope2 - 2) < 0.2
        assert abs(res[0.005, k][0]) < 0.02*res[0.005, k][2]
        print(f"{name} singlet {k+1}: residual {res[0.01, k][0]:.3e} Eh (lam 0.01), {res[0.005, k][0]:.3e} Eh"
              f" (0.005), power {slope:.2f}; without ind {slope2:.2f}")

# size intensivity: add H2 at 200 bohr
SB = run(WATER + [('H', (0, 200, 0)), ('H', (0, 201.4, 0))], 'sto-3g', False)
out = []
for S in (SHF, SB):
    w, X = np.linalg.eigh(cis_matrix(S))
    out.append(correction(S, spin_vector(S, X[:, 0]), w[0]))
assert abs(out[0]['dir'] - out[1]['dir']) < 1e-6 and abs(out[0]['ind'] - out[1]['ind']) < 1e-6
assert abs(out[0]['e2'] - out[1]['e2']) > 1e-3
for lab, c in zip(('water', 'water + H2 at 200 bohr'), out):
    print(f"{lab}: S1 dir {c['dir']:.7f}, ind {c['ind']:.7f}, E2 {c['e2']:.7f} Eh")

# ---------- worked example ----------
print("EXAMPLE: water 6-31G*, all electrons, DFT grid level 2")
for ks, name, scale in ((False, 'CIS(D)', 1.0), (True, 'TDA-B2PLYP', AC)):
    S = run(WATER, '6-31g*', ks)
    no = S['no']
    fov = abs((S['h'] + S['mean'])[:no, no:]).max()
    assert (fov > 1e-3) if ks else (fov < 1e-5)
    print(f"{name}: E_SCF {S['mf'].e_tot:.6f}, HOMO {S['eps'][no-1]:.6f}, LUMO {S['eps'][no]:.6f}, "
          f"gap {S['eps'][no]-S['eps'][no-1]:.6f} Eh")
    for trip, roots in ((False, 3), (True, 1)):
        w, X = np.linalg.eigh(response_matrix(S, trip) if ks else cis_matrix(S, 1, trip))
        for k in range(roots):
            c = correction(S, spin_vector(S, X[:, k], trip), w[k])
            assert c['dmin'] > 0 and c['dir'] < 0
            i, a = divmod(int(np.argmax(X[:, k]**2)), S['n'] - no)
            tot = c['dir'] + c['ind']
            fin = w[k] + scale*tot
            lab = ('T' if trip else 'S') + str(k+1)
            print(f" {lab}: w {w[k]:.6f} Eh ({w[k]*EV:.3f} eV), HOMO-{no-1-i}->LUMO+{a} "
                  f"weight {X[:, k].max()**2 if X[:, k].max() > -X[:, k].min() else X[:, k].min()**2:.4f}, "
                  f"min(D)-w {c['dmin']:.4f} Eh")
            print(f"     dir {c['dir']:.6f}, ind {c['ind']:.6f} = vv {c['parts'][0]:.6f} + oo "
                  f"{c['parts'][1]:.6f} + z {c['parts'][2]:.6f} Eh")
            print(f"     Delta {tot:.6f}, scaled {scale*tot:.6f} Eh ({scale*tot*EV:.3f} eV), "
                  f"final {fin:.6f} Eh ({fin*EV:.3f} eV)")
    if not ks:
        assert abs(c['e2'] - mp.MP2(S['mf']).kernel()[0]) < 1e-7
    print(f" E2 {c['e2']:.6f}, scaled {scale*c['e2']:.6f}, max|f_ia(HF form)| {fov:.2e} Eh")
print("ALL CHECKS PASSED")
```

Output:

```
inputs: R(OH) = 1.81 bohr, angle = 104.5 deg, a_x = 0.53, a_c = 0.27, 1 Eh = 27.211386 eV
TESTS: water STO-3G, 441 determinants
determinant FCI energy = -75.01257817 Eh (agrees with PySCF)
HF S3: dir -0.03104249 (det -0.03104249), ind 0.02327450 (det 0.02327450) Eh
HF T1: dir -0.01988843 (det -0.01988843), ind 0.01722623 (det 0.01722623) Eh
HF random: dir -0.01788979 (det -0.01788979), ind 0.01898133 (det 0.01898133) Eh
HF singlet 1: residual -1.844e-08 Eh (lam 0.01), -2.309e-09 Eh (0.005), power 3.00; without ind 1.99
HF singlet 2: residual -1.360e-08 Eh (lam 0.01), -1.701e-09 Eh (0.005), power 3.00; without ind 2.00
HF singlet 3: residual -1.682e-08 Eh (lam 0.01), -2.106e-09 Eh (0.005), power 3.00; without ind 1.99
KS S3: dir -0.04585657 (det -0.04585657), ind 0.02929421 (det 0.02929421) Eh
KS T1: dir -0.02770165 (det -0.02770165), ind 0.02170331 (det 0.02170331) Eh
KS random: dir -0.02148948 (det -0.02148948), ind 0.02670501 (det 0.02670501) Eh
KS singlet 1: residual -2.833e-08 Eh (lam 0.01), -3.548e-09 Eh (0.005), power 3.00; without ind 1.99
KS singlet 2: residual -2.319e-08 Eh (lam 0.01), -2.903e-09 Eh (0.005), power 3.00; without ind 2.00
KS singlet 3: residual -2.707e-08 Eh (lam 0.01), -3.390e-09 Eh (0.005), power 3.00; without ind 1.99
water: S1 dir -0.0297675, ind 0.0172262, E2 -0.0355456 Eh
water + H2 at 200 bohr: S1 dir -0.0297675, ind 0.0172262, E2 -0.0487035 Eh
EXAMPLE: water 6-31G*, all electrons, DFT grid level 2
CIS(D): E_SCF -76.009108, HOMO -0.497553, LUMO 0.214570, gap 0.712123 Eh
 S1: w 0.354020 Eh (9.633 eV), HOMO-0->LUMO+0 weight 0.9844, min(D)-w 1.0702 Eh
     dir -0.101763, ind 0.065266 = vv 0.016441 + oo 0.050501 + z -0.001676 Eh
     Delta -0.036498, scaled -0.036498 Eh (-0.993 eV), final 0.317523 Eh (8.640 eV)
 S2: w 0.421023 Eh (11.457 eV), HOMO-0->LUMO+1 weight 0.9702, min(D)-w 1.0032 Eh
     dir -0.092706, ind 0.071699 = vv 0.022944 + oo 0.050500 + z -0.001745 Eh
     Delta -0.021007, scaled -0.021007 Eh (-0.572 eV), final 0.400016 Eh (10.885 eV)
 S3: w 0.456070 Eh (12.410 eV), HOMO-1->LUMO+0 weight 0.9722, min(D)-w 0.9682 Eh
     dir -0.102340, ind 0.064892 = vv 0.015396 + oo 0.051955 + z -0.002460 Eh
     Delta -0.037448, scaled -0.037448 Eh (-1.019 eV), final 0.418622 Eh (11.391 eV)
 T1: w 0.318029 Eh (8.654 eV), HOMO-0->LUMO+0 weight 0.9731, min(D)-w 1.1062 Eh
     dir -0.092038, ind 0.065258 = vv 0.017631 + oo 0.050477 + z -0.002850 Eh
     Delta -0.026780, scaled -0.026780 Eh (-0.729 eV), final 0.291249 Eh (7.925 eV)
 E2 -0.186232, scaled -0.186232, max|f_ia(HF form)| 5.11e-09 Eh
TDA-B2PLYP: E_SCF -76.273361, HOMO -0.377139, LUMO 0.127510, gap 0.504649 Eh
 S1: w 0.320107 Eh (8.711 eV), HOMO-0->LUMO+0 weight 0.9955, min(D)-w 0.6892 Eh
     dir -0.132916, ind 0.077592 = vv 0.019986 + oo 0.059605 + z -0.001999 Eh
     Delta -0.055325, scaled -0.014938 Eh (-0.406 eV), final 0.305169 Eh (8.304 eV)
 S2: w 0.390337 Eh (10.622 eV), HOMO-0->LUMO+1 weight 0.9907, min(D)-w 0.6190 Eh
     dir -0.120832, ind 0.085397 = vv 0.027908 + oo 0.059604 + z -0.002115 Eh
     Delta -0.035434, scaled -0.009567 Eh (-0.260 eV), final 0.380770 Eh (10.361 eV)
 S3: w 0.417386 Eh (11.358 eV), HOMO-1->LUMO+0 weight 0.9763, min(D)-w 0.5919 Eh
     dir -0.135366, ind 0.077705 = vv 0.019184 + oo 0.061591 + z -0.003070 Eh
     Delta -0.057661, scaled -0.015568 Eh (-0.424 eV), final 0.401818 Eh (10.934 eV)
 T1: w 0.288656 Eh (7.855 eV), HOMO-0->LUMO+0 weight 0.9897, min(D)-w 0.7206 Eh
     dir -0.120067, ind 0.077596 = vv 0.021378 + oo 0.059592 + z -0.003374 Eh
     Delta -0.042471, scaled -0.011467 Eh (-0.312 eV), final 0.277189 Eh (7.543 eV)
 E2 -0.222060, scaled -0.059956, max|f_ia(HF form)| 2.99e-02 Eh
ALL CHECKS PASSED
```
